# Current Scaling of Tunnelling-Induced Hydrogen Desorption in a Truncated-Oscillator Model: a numerical check

```python
"""Hydrogen desorption from silicon by tunnelling-induced vibrational heating.

Result under test: a harmonic ladder 0..N-1 with an absorbing level N has
    1/R = (1/relax) * sum_{m=1..N} ((1+1/y)**m - 1)/m,   y = x + occupation,
so R -> N*relax*x**N for occupation << x << 1.
R: inverse mean first-passage time from the ground level (1/s)
relax: decay rate of level 1 at zero temperature (1/s)
x: electron excitation rate 0->1 divided by relax
occupation: Bose occupation of the vibration
Energies are in eV, lengths in nm, currents in nA.
"""
import math
import numpy as np
from mpmath import mp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

mp.dps = 300   # rates as small as x**23 must survive the elimination

# Rough typical values for monohydride Si(100)-2x1:H under a tunnelling tip
quantum, threshold, bias = 0.26, 3.0, 2.5
lifetime, fraction, temperature = 10e-9, 1e-3, 300.0
relax = 1 / lifetime
steps = math.ceil(threshold / quantum)
kT = const.k * temperature / const.e
occupation = 1 / math.expm1(quantum / kT)
x_per_nA = fraction * 1e-9 / const.e / relax


def ladder(x, occ=occupation, n_steps=steps, asymmetry=1.0):
    """Upward and downward rates in units of relax."""
    up = [(n + 1) * (x + occ) for n in range(n_steps)]
    down = [n * (asymmetry * x + occ + 1) for n in range(n_steps)]
    return up, down


def recursion_rate(up, down):
    """Cancellation-free sum of the mean times from n to n+1."""
    stage, total = 0.0, 0.0
    for u, d in zip(up, down):
        stage = (1 + d * stage) / u
        total += stage
    return 1 / total


def closed_rate(x, occ=occupation, n_steps=steps):
    y = x + occ
    return 1 / sum(((1 + 1 / y)**m - 1) / m for m in range(1, n_steps + 1))


def closed_exponent(x, occ=occupation, n_steps=steps):
    y = x + occ
    return x / y * ((1 + 1 / y)**n_steps - 1) * closed_rate(x, occ, n_steps)


def matrix_rate(jumps, escape):
    """Inverse mean first-passage time from a full linear solve."""
    size = len(escape)
    K = mp.matrix(size, size)
    for i in range(size):
        K[i, i] = mp.mpf(float(escape[i]))
        for j in range(size):
            if i != j:
                w = mp.mpf(float(jumps[i][j]))
                K[i, i] += w
                K[i, j] = -w
    return 1 / mp.lu_solve(K, mp.matrix([1] * size))[0]


def ladder_jumps(up, down):
    size = len(up)
    jumps, escape = np.zeros((size, size)), np.zeros(size)
    for n in range(size - 1):
        jumps[n, n + 1] = up[n]
        jumps[n + 1, n] = down[n + 1]
    escape[-1] = up[-1]
    return jumps, escape


def slope(rate, x, factor=1.001):
    """Local exponent d ln(rate) / d ln(x) by central difference."""
    change = mp.log(rate(x * factor)) - mp.log(rate(x / factor))
    return float(change) / (2 * math.log(factor))


def harmonic(x):
    return recursion_rate(*ladder(x))


# Recursion, linear solve and closed sum; exponent formula
for current in (0.001, 0.1, 3.0, 10.0):
    x = current * x_per_nA
    solved = float(matrix_rate(*ladder_jumps(*ladder(x))))
    assert abs(harmonic(x) / solved - 1) < 1e-10
    assert abs(closed_rate(x) / solved - 1) < 1e-10
    assert abs(slope(harmonic, x) - closed_exponent(x)) < 1e-4

# Low-current law from the full matrix, for several ladder lengths
for n_steps in (2, 5, steps):
    def cold(x, n=n_steps):
        return matrix_rate(*ladder_jumps(*ladder(x, 0.0, n)))
    assert abs(slope(cold, 1e-8) - n_steps) < 1e-4
    assert abs(float(cold(1e-8) / (n_steps * mp.mpf(1e-8)**n_steps)) - 1) < 1e-5
    small = 1e-4
    drop = n_steps - slope(cold, small)
    assert abs(drop / (n_steps**2 * small / (n_steps - 1)) - 1) < 0.01
    assert abs(slope(cold, 1e6) - 1) < 1e-4
    assert abs(float(cold(1e6)) * n_steps / 1e6 - 1) < 1e-4

# Finite escape rate from level N: prefactor changes, exponent does not
final_escape = 1.0


def slow_escape(x):
    jumps, escape = ladder_jumps(*ladder(x, 0.0, steps + 1))
    escape[-1] = final_escape
    return matrix_rate(jumps, escape)


expected = steps * mp.mpf(1e-8)**steps * final_escape / (final_escape + steps)
assert abs(float(slow_escape(1e-8) / expected) - 1) < 1e-5
assert abs(slope(slow_escape, 1e-8) - steps) < 1e-4

# Slowest eigenvalue and survival probability
up, down = ladder(3.0 * x_per_nA)
sym = mp.matrix(steps, steps)
for n in range(steps):
    sym[n, n] = mp.mpf(up[n]) + mp.mpf(down[n])
    if n + 1 < steps:
        sym[n, n + 1] = sym[n + 1, n] = -mp.sqrt(mp.mpf(up[n]) * down[n + 1])
with mp.workdps(60):
    slowest = float(min(mp.eigsy(sym, eigvals_only=True)))
assert abs(slowest / recursion_rate(up, down) - 1) < 1e-6


def double_matrix(x):
    jumps, escape = ladder_jumps(*ladder(x))
    return np.diag(jumps.sum(axis=1) + escape) - jumps


x_high = 10.0 * x_per_nA
survival = expm(-double_matrix(x_high) / harmonic(x_high))[0].sum()
assert abs(survival * math.e - 1) < 2e-3

# Ordinary double-precision diagonalization loses the low-current rate.
# It returns noise (huge relative error) or zero (relative error one).
x_low = 0.1 * x_per_nA
naive = {}
for current in (0.03, 0.05, 0.1, 0.2):
    x = current * x_per_nA
    eigenvalues = np.linalg.eigvals(double_matrix(x))
    naive[current] = eigenvalues[np.argmin(abs(eigenvalues))].real
    assert abs(naive[current] / harmonic(x) - 1) > 0.5, (current, naive[current])

# Largest exponent at the temperature of use
best = minimize_scalar(lambda s: -slope(harmonic, math.exp(s)),
                       bounds=(math.log(1e-4), math.log(0.5)), method="bounded",
                       options={"xatol": 1e-6})
x_peak, peak = math.exp(best.x), -best.fun
peak_formula = steps * (1 - math.sqrt(occupation * steps / (steps - 1)))**2
y_formula = math.sqrt(occupation * (steps - 1) / steps)
assert abs(peak - peak_formula) < 5e-3
assert abs((x_peak + occupation) / y_formula - 1) < 0.05

# Quantum levels on a grid (sinc basis), hydrogen against a fixed lattice
mass = const.m_p + const.m_e
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18   # eV nm^2


def grid_levels(potential, left, right, spacing=0.003):
    q = np.arange(left, right, spacing)
    d = np.arange(len(q))[:, None] - np.arange(len(q))[None, :]
    safe = np.where(d == 0, 1, d)
    T = np.where(d == 0, math.pi**2 / 3, 2 * (-1.0)**abs(d) / safe**2)
    energy, states = np.linalg.eigh(kinetic / spacing**2 * T + np.diag(potential(q)))
    position = states.T @ (q[:, None] * states)
    return energy, position**2 / position[0, 1]**2


# Harmonic ladder: strength n+1 for one quantum, zero for larger jumps
_, strength = grid_levels(lambda q: quantum**2 * q**2 / (4 * kinetic), -0.16, 0.16)
for n in range(steps):
    assert abs(strength[n, n + 1] / (n + 1) - 1) < 1e-5
    assert strength[n, n + 2] < 1e-8

# Morse well with the same fundamental and the same desorption energy;
# its rates leave out thermal excitation, which the harmonic ladder includes
shape = brentq(lambda s: (s - 0.5)**2 / (2 * (s - 1)) - threshold / quantum, 5, 100)
omega = quantum / (1 - 1 / shape)
depth = omega * shape / 2
width = omega / math.sqrt(4 * depth * kinetic)


def morse_well(right):
    return grid_levels(lambda q: depth * (1 - np.exp(-width * q))**2, -0.09, right)


energy, strength = morse_well(1.5)
bound = int((energy < depth).sum())
number = np.arange(bound) + 0.5
assert bound == math.floor(shape - 0.5) + 1
assert np.allclose(energy[:bound], omega * (number - number**2 / (2 * shape)), atol=1e-5)


def morse_jumps(x, data, single=False):
    levels, weight = data
    gap = levels[None, :] - levels[:bound, None]
    rates = weight[:bound] * (x * ((gap > 0) & (gap < bias)) + (1 + x) * (gap < 0))
    jumps, escape = rates[:, :bound].copy(), rates[:, bound:].sum(axis=1)
    if single:
        index = np.arange(bound)
        jumps[abs(index[:, None] - index[None, :]) != 1] = 0
        escape[:-1] = 0
    return jumps, escape


def morse_all(x):
    return matrix_rate(*morse_jumps(x, (energy, strength)))


def morse_single(x):
    return matrix_rate(*morse_jumps(x, (energy, strength), True))


# Only neighbouring jumps: the exponent counts the steps of this ladder too
jumps, escape = morse_jumps(1e-10, (energy, strength), True)
product = mp.mpf(float(escape[-1]))
for n in range(bound - 1):
    product *= mp.mpf(float(jumps[n, n + 1])) / mp.mpf(float(jumps[n + 1, n]))
assert abs(float(morse_single(1e-10) / product) - 1) < 1e-6
assert abs(slope(morse_single, 1e-10) - bound) < 1e-4

# All jumps, no thermal excitation: the limiting exponent is the least
# number of electrons
electrons = math.ceil(threshold / bias)
morse_limit = slope(morse_all, 1e-14)
assert abs(morse_limit - electrons) < 1e-3

# Current for one desorption per second and neglected effects there
I_one = brentq(lambda i: math.log(relax * harmonic(i * x_per_nA)), 1.0, 10.0)
x_one = I_one * x_per_nA
R_one = harmonic(x_one)
cold_ratio = R_one / recursion_rate(*ladder(x_one, 0.0))
asymmetry = (bias + quantum) / (bias - quantum)
bias_ratio = recursion_rate(*ladder(x_one, asymmetry=asymmetry)) / R_one
relax_ratio = 1.1 * harmonic(x_one / 1.1) / R_one
fewer = recursion_rate(*ladder(x_one, n_steps=steps - 1)) / R_one
more = recursion_rate(*ladder(x_one, n_steps=steps + 1)) / R_one
gap_width, bond_charge, stretch = 0.7, 0.1, 0.15   # nm, e, nm (rough)
field = bias / gap_width
field_shift = bond_charge * field * stretch
margin = threshold - (steps - 1) * quantum
assert math.ceil((threshold - field_shift) / quantum) == steps
morse_one = float(morse_all(x_one))
wide_box = float(matrix_rate(*morse_jumps(x_one, morse_well(2.0))))
assert abs(wide_box / morse_one - 1) < 0.02
log_I_morse = brentq(lambda s: float(mp.log(relax * morse_all(10**s * x_per_nA))),
                     -2, 3, xtol=1e-6)

print(f"vibrational quantum: {quantum:.2f} eV")
print(f"desorption energy: {threshold:.2f} eV")
print(f"single-quantum steps N: {steps}")
print(f"lifetime of level 1: {lifetime*1e9:.1f} ns")
print(f"relaxation rate: {relax:.3e} 1/s")
print(f"inelastic fraction: {fraction:.1e}")
print(f"bias: {bias:.2f} V; temperature: {temperature:.0f} K")
print(f"Bose occupation: {occupation:.3e}")
print(f"x per nA: {x_per_nA:.5f}")
print(f"current where x = occupation: {occupation/x_per_nA:.3e} nA")
for current in (0.001, 0.1, 1.0, 3.0, 10.0):
    x = current * x_per_nA
    print(f"I={current:g} nA: x={x:.4e}, R={relax*harmonic(x):.3e} 1/s, "
          f"exponent={closed_exponent(x):.3f}")
for current, value in naive.items():
    print(f"I={current:g} nA: double-precision eigenvalue {relax*value:.2e} 1/s, "
          f"recursion {relax*harmonic(current*x_per_nA):.2e} 1/s")
print(f"largest exponent at 300 K: {peak:.3f}")
print(f"largest exponent, formula: {peak_formula:.3f}")
print(f"current at largest exponent: {x_peak/x_per_nA:.4f} nA")
print(f"rate at largest exponent: {relax*harmonic(x_peak):.3e} 1/s")
print(f"mean wait there: {1/(relax*harmonic(x_peak)*const.year):.2e} years")
print(f"current for 1 desorption/s: {I_one:.3f} nA")
print(f"x at that current: {x_one:.4f}")
print(f"exponent at that current: {closed_exponent(x_one):.3f}")
print(f"pure power law / full rate there: {steps*x_one**steps/R_one:.3f}")
print(f"electrons per desorption there: {I_one*1e-9/const.e/(relax*R_one):.3e}")
print("rate ratios at that current:")
print(f"  300 K / 0 K: {cold_ratio:.4f}")
print(f"  finite-bias asymmetry / none: {bias_ratio:.3f}")
print(f"  relaxation +10 % / reference: {relax_ratio:.3f}")
print(f"  N-1 steps / N steps: {fewer:.3f}")
print(f"  N+1 steps / N steps: {more:.4f}")
print(f"gap {gap_width} nm, bond charge {bond_charge} e, stretch {stretch} nm")
print(f"tip field: {field*10:.1f} MV/cm")
print(f"threshold shift by field: {field_shift:.3f} eV")
print(f"shift that would remove one step: {margin:.3f} eV")
print(f"Morse well (rates without thermal excitation), depth: {depth:.3f} eV; bound levels: {bound}")
print(f"Morse strength 0->2 relative to 0->1: {strength[0, 2]:.4f}")
print(f"Morse, all jumps, same current: R={relax*morse_one:.3e} 1/s")
print(f"Morse, all jumps, same current: exponent={slope(morse_all, x_one):.3f}")
print(f"Morse, one-quantum jumps: R={relax*float(morse_single(x_one)):.3e} 1/s")
print(f"Morse, one-quantum jumps: exponent={slope(morse_single, x_one):.3f}")
print(f"Morse, all jumps, 0.1 nA: exponent={slope(morse_all, x_low):.3f}")
print(f"Morse, all jumps, x=1e-14: exponent={morse_limit:.4f}")
print(f"least number of electrons by energy: {electrons}")
print(f"Morse current for 1 desorption/s: {10**log_I_morse:.3f} nA")
print("finished without a failed check")
```

It prints:

```
vibrational quantum: 0.26 eV
desorption energy: 3.00 eV
single-quantum steps N: 12
lifetime of level 1: 10.0 ns
relaxation rate: 1.000e+08 1/s
inelastic fraction: 1.0e-03
bias: 2.50 V; temperature: 300 K
Bose occupation: 4.288e-05
x per nA: 0.06242
current where x = occupation: 6.869e-04 nA
I=0.001 nA: x=6.2415e-05, R=2.225e-39 1/s, exponent=7.113
I=0.1 nA: x=6.2415e-03, R=4.195e-18 1/s, exponent=11.837
I=1 nA: x=6.2415e-02, R=1.913e-06 1/s, exponent=11.222
I=3 nA: x=1.8725e-01, R=2.358e-01 1/s, exponent=9.929
I=10 nA: x=6.2415e-01, R=7.195e+03 1/s, exponent=6.931
I=0.03 nA: double-precision eigenvalue 0.00e+00 1/s, recursion 2.85e-24 1/s
I=0.05 nA: double-precision eigenvalue 0.00e+00 1/s, recursion 1.16e-21 1/s
I=0.1 nA: double-precision eigenvalue 0.00e+00 1/s, recursion 4.19e-18 1/s
I=0.2 nA: double-precision eigenvalue 0.00e+00 1/s, recursion 1.52e-14 1/s
largest exponent at 300 K: 11.837
largest exponent, formula: 11.836
current at largest exponent: 0.1004 nA
rate at largest exponent: 4.389e-18 1/s
mean wait there: 7.23e+09 years
current for 1 desorption/s: 3.477 nA
x at that current: 0.2170
exponent at that current: 9.658
pure power law / full rate there: 13.088
electrons per desorption there: 2.170e+10
rate ratios at that current:
  300 K / 0 K: 1.0019
  finite-bias asymmetry / none: 0.652
  relaxation +10 % / reference: 0.434
  N-1 steps / N steps: 5.129
  N+1 steps / N steps: 0.1935
gap 0.7 nm, bond charge 0.1 e, stretch 0.15 nm
tip field: 35.7 MV/cm
threshold shift by field: 0.054 eV
shift that would remove one step: 0.140 eV
Morse well (rates without thermal excitation), depth: 3.134 eV; bound levels: 23
Morse strength 0->2 relative to 0->1: 0.0113
Morse, all jumps, same current: R=3.503e-02 1/s
Morse, all jumps, same current: exponent=8.622
Morse, one-quantum jumps: R=4.110e-08 1/s
Morse, one-quantum jumps: exponent=18.446
Morse, all jumps, 0.1 nA: exponent=2.672
Morse, all jumps, x=1e-14: exponent=2.0000
least number of electrons by energy: 2
Morse current for 1 desorption/s: 5.041 nA
finished without a failed check
```
